# Roth's g-Factor from the Orbital Moment Matrix, Evaluated for GaAs: test program

```python
"""
Result under test: Roth's conduction-electron g-factor in the eight-band Kane model,
    g = g0 - 2 EP D / (3 Eg (Eg + D)),
which follows from the orbital moment matrix M of the conduction Kramers pair,
    M = muB (EP/3) [1/Eg - 1/(Eg + D)] sigma,   H_spin = (g/2) muB sigma.B.
Eg: gap, D: spin-orbit splitting of the valence band, EP = 2 m0 P^2/hbar^2,
P: Kane velocity parameter, g0: free-electron g-factor, electron charge -e.
Basis: (S, X, Y, Z) times (spin up, spin down). Energies in eV, lengths in nm.
Valence-band top is the zero of energy.
"""
import numpy as np
import sympy as sp
from scipy import constants as const

HBAR, QE, M0 = const.hbar, const.e, const.m_e
C0 = HBAR**2 / (2 * M0) / QE * 1e18            # hbar^2/(2 m0) in eV nm^2
MUB = QE * HBAR / (2 * M0) / QE                # Bohr magneton in eV/T
G0 = abs(const.physical_constants["electron g factor"][0])

SIGMA = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]], complex),
         np.array([[1, 0], [0, -1]], complex)]
L = [np.array([[-1j * (a - b) * (b - c) * (c - a) / 2 for c in range(3)]
               for b in range(3)]) for a in range(3)]
LS = sum(np.kron(L[a], SIGMA[a]) for a in range(3))
I2, I6 = np.eye(2), np.eye(6)


def roth_g(gap, delta, ep):
    return G0 - 2 * ep * delta / (3 * gap * (gap + delta))


def mass_ratio_formula(gap, delta, ep):
    """m0/m* of the eight-band model."""
    return 1 + ep / 3 * (2 / gap + 1 / (gap + delta))


def kane_parts(gap, delta, ep):
    """Hamiltonian at k = 0 and the three matrices that multiply kx, ky, kz."""
    p = np.sqrt(ep * C0)
    h0 = np.zeros((8, 8), complex)
    h0[:2, :2] = gap * I2
    h0[2:, 2:] = delta / 3 * (LS - I6)
    v = []
    for a in range(3):
        orb = np.zeros((4, 4), complex)
        orb[0, 1 + a], orb[1 + a, 0] = 1j * p, -1j * p
        v.append(np.kron(orb, I2))
    return h0, v


def moment_from_projectors(gap, delta, ep, step=1e-4):
    """Orbital moment matrices (in muB) from finite differences of band projectors."""
    h0, v = kane_parts(gap, delta, ep)

    def projector(a, k):
        vec = np.linalg.eigh(h0 + k * v[a])[1][:, -2:]
        return vec @ vec.conj().T

    dp = [(projector(a, step) - projector(a, -step)) / (2 * step) for a in range(3)]
    u = np.eye(8)[:, :2]
    hm = h0 - gap * np.eye(8)
    out = []
    for a in range(3):
        b, c = (a + 1) % 3, (a + 2) % 3
        t = u.T @ (dp[b] @ hm @ dp[c] - dp[c] @ hm @ dp[b]) @ u
        out.append(-1j / (2 * C0) * t)
    return out


def landau_g(gap, delta, ep, field, level=0, size=12):
    """g-factor and mean energy above Eg of a conduction Landau level, full model."""
    h0, v = kane_parts(gap, delta, ep)
    inv_l2 = QE * field / HBAR * 1e-18
    low = np.diag(np.sqrt(np.arange(1, size)), 1)
    kx = (low + low.T) * np.sqrt(inv_l2 / 2)
    ky = 1j * (low - low.T) * np.sqrt(inv_l2 / 2)
    k2 = np.diag((2 * np.arange(size) + 1) * inv_l2)
    h = (np.kron(h0, np.eye(size)) + np.kron(v[0], kx) + np.kron(v[1], ky)
         + C0 * np.kron(np.eye(8), k2)
         + G0 / 2 * MUB * field * np.kron(np.kron(np.eye(4), SIGMA[2]), np.eye(size)))
    energy, vec = np.linalg.eigh(h)
    up, down = [energy[np.argmax(abs(vec[s * size + level])**2)] for s in (0, 1)]
    return (up - down) / (MUB * field), (up + down) / 2 - gap


def small_field_g(gap, delta, ep):
    """Zero-field limit, linear field dependence removed."""
    return 2 * landau_g(gap, delta, ep, 0.1)[0] - landau_g(gap, delta, ep, 0.2)[0]


def band_mass_ratio(gap, delta, ep, k=1e-3):
    """m0/m* from the curvature of the diagonalized conduction band."""
    h0, v = kane_parts(gap, delta, ep)
    return 1 + (np.linalg.eigvalsh(h0 + k * v[0])[-1] - gap) / (C0 * k**2)


def folded_pair(gap, h_p, amplitudes):
    """g and m0/m* of the s pair coupled to any set of p-like levels (resolvent)."""
    green = np.linalg.inv(gap * np.eye(len(h_p)) - h_p)
    w = []
    for a in range(3):
        row = np.zeros((1, 3))
        row[0, a] = 1
        w.append(np.hstack([1j * amp * np.kron(row, I2) for amp in amplitudes]))
    wx, wy = w[0], w[1]
    m = 1j / (2 * C0) * (wx @ green @ wy.conj().T - wy @ green @ wx.conj().T)
    inv_mass = 1 + (wx @ green @ wx.conj().T)[0, 0].real / C0
    return G0 - 2 * m[0, 0].real, inv_mass


# Commutator of kinetic momenta p + eA for a field B along z
x, y, hb, q, b = sp.symbols("x y hbar e B", positive=True)
f = sp.Function("f")(x, y)
mom_x = lambda w: -sp.I * hb * sp.diff(w, x)
mom_y = lambda w: -sp.I * hb * sp.diff(w, y) + q * b * x * w
assert sp.simplify(mom_x(mom_y(f)) - mom_y(mom_x(f)) + sp.I * hb * q * b * f) == 0

# Rough typical GaAs values at low temperature, and a second generic set for tests
GAP, DELTA, EP = 1.52, 0.34, 29.0
for pars in [(GAP, DELTA, EP), (0.5, 0.8, 20.0)]:
    gap, delta, ep = pars
    predicted = ep / 3 * (1 / gap - 1 / (gap + delta))
    for a, mat in enumerate(moment_from_projectors(*pars)):
        assert np.allclose(mat, predicted * SIGMA[a], atol=1e-5)
    assert abs(small_field_g(*pars) - roth_g(*pars)) < 5e-4
    curvature = band_mass_ratio(*pars)
    assert abs(curvature / mass_ratio_formula(*pars) - 1) < 1e-4
    g_mass = G0 - 2 * (curvature - 1) * delta / (3 * gap + 2 * delta)
    assert abs(g_mass - small_field_g(*pars)) < 2e-3

# Without spin-orbit splitting the moment vanishes
assert max(np.abs(m).max() for m in moment_from_projectors(GAP, 0.0, EP)) < 1e-5

# Sign change of g: thresholds in EP and in the splitting
ep_zero = 3 * G0 * GAP * (GAP + DELTA) / (2 * DELTA)
delta_zero = 3 * G0 * GAP**2 / (2 * EP - 3 * G0 * GAP)
assert abs(small_field_g(GAP, DELTA, ep_zero)) < 5e-4
assert abs(small_field_g(GAP, delta_zero, EP)) < 5e-4
assert small_field_g(GAP, DELTA, ep_zero - 1) > 0 > small_field_g(GAP, DELTA, ep_zero + 1)

# Channel moments of the spin-up state, by explicit sum over valence states
h0, v = kane_parts(GAP, DELTA, EP)
jz = np.kron(L[2], I2) + np.kron(np.eye(3), SIGMA[2]) / 2
states = np.linalg.eigh(LS + 0.01 * jz)[1]     # ordered by J, then by Jz
channel = []
for n in range(6):
    s = states[:, n]
    e_n = (s.conj() @ h0[2:, 2:] @ s).real
    to_x, to_y = v[0][0, 2:] @ s, v[1][0, 2:] @ s
    channel.append(-(to_x * np.conj(to_y)).imag / C0 / (GAP - e_n))
split_off, light, heavy = channel[0], channel[3], channel[5]
assert abs(heavy - EP / (2 * GAP)) < 1e-8
assert abs(light + EP / (6 * GAP)) < 1e-8
assert abs(split_off + EP / (3 * (GAP + DELTA))) < 1e-8
assert max(abs(channel[n]) for n in (1, 2, 4)) < 1e-8
orbital = moment_from_projectors(GAP, DELTA, EP)[2][0, 0].real
assert abs(sum(channel) - orbital) < 1e-5

g_roth = roth_g(GAP, DELTA, EP)
inv_m = mass_ratio_formula(GAP, DELTA, EP)

# Neglected upper p-like conduction levels (rough parameters)
E7C, DELTA_UP, EP_UP, CROSS, MASS_ROUGH = 4.5, 0.17, 6.0, 0.05, 0.067
valence = DELTA / 3 * (LS - I6)
upper = (E7C + 2 * DELTA_UP / 3) * I6 + DELTA_UP / 3 * LS
amps = [np.sqrt(EP * C0), np.sqrt(EP_UP * C0)]


def with_upper(cross):
    off = cross / 3 * LS
    return folded_pair(GAP, np.block([[valence, off], [off, upper]]), amps)


g_check, inv_check = folded_pair(GAP, valence, amps[:1])
assert abs(g_check - g_roth) < 1e-9 and abs(inv_check - inv_m) < 1e-9
g_up, inv_up = with_upper(0.0)
g_plus, g_minus = with_upper(CROSS)[0], with_upper(-CROSS)[0]
assert g_up < g_roth and inv_up < inv_m
assert max(g_up, g_plus, g_minus) < 0
g_from_mass = G0 - 2 * (1 / MASS_ROUGH - 1) * DELTA / (3 * GAP + 2 * DELTA)
assert g_from_mass > 0 > g_roth

# Nonparabolicity at 10 T and gap shrinkage at 300 K
g_n0, e_n0 = landau_g(GAP, DELTA, EP, 10.0, 0)
g_n1, e_n1 = landau_g(GAP, DELTA, EP, 10.0, 1)
assert g_roth < g_n0 < g_n1
GAP_300 = 1.42
g_300 = roth_g(GAP_300, DELTA, EP)
thermal = 1.5 * const.k * 300 / QE

print("INPUT, rough typical GaAs values")
print(f"gap Eg = {GAP:.2f} eV")
print(f"spin-orbit splitting D = {DELTA:.2f} eV")
print(f"Kane energy EP = {EP:.1f} eV")
print(f"Kane parameter P = {np.sqrt(EP * C0):.4f} eV nm")
print(f"free-electron g0 = {G0:.5f} (dimensionless)")
print(f"Bohr magneton = {MUB * 1e6:.3f} ueV/T")
print("MOMENT OF THE SPIN-UP STATE ALONG z")
print(f"heavy-hole channel Jz=+3/2 = {heavy:+.4f} muB")
print(f"light-hole channel Jz=-1/2 = {light:+.4f} muB")
print(f"split-off channel Jz=-1/2 = {split_off:+.4f} muB")
print(f"orbital moment, sum of channels = {sum(channel):+.4f} muB")
print(f"orbital moment, projector derivatives = {orbital:+.4f} muB")
print(f"spin moment = {-G0 / 2:+.4f} muB")
print(f"total moment = {sum(channel) - G0 / 2:+.4f} muB")
print("G-FACTOR (dimensionless)")
print(f"orbital part of g = {g_roth - G0:+.4f}")
print(f"g, Roth formula = {g_roth:+.4f}")
print(f"g, full model in weak field = {small_field_g(GAP, DELTA, EP):+.4f}")
print(f"Zeeman splitting size at 1 T = {abs(g_roth) * MUB * 1e6:.2f} ueV")
print(f"EP at which g = 0 = {ep_zero:.2f} eV")
print(f"D at which g = 0 = {delta_zero:.3f} eV")
print(f"slope dg/dEP = {(g_roth - G0) / EP:+.4f} per eV")
print("MASS")
print(f"m*/m0, eight-band formula = {1 / inv_m:.4f}")
print(f"m*/m0, band curvature = {1 / band_mass_ratio(GAP, DELTA, EP):.4f}")
print(f"m*/m0, rough measured input = {MASS_ROUGH:.3f}")
print(f"g if that mass is put in the mass form = {g_from_mass:+.3f}")
print("NEGLECTED: UPPER p-LIKE CONDUCTION BANDS, rough inputs")
print(f"lower upper level above valence top = {E7C:.1f} eV")
print(f"their spin-orbit splitting = {DELTA_UP:.2f} eV")
print(f"their Kane energy = {EP_UP:.1f} eV")
print(f"size of spin-orbit coupling to valence = {CROSS:.2f} eV")
print(f"g with upper bands, no such coupling = {g_up:+.3f}")
print(f"g with coupling of positive sign = {g_plus:+.3f}")
print(f"g with coupling of negative sign = {g_minus:+.3f}")
print(f"m*/m0 with upper bands, no coupling = {1 / inv_up:.4f}")
print("NEGLECTED: NONPARABOLICITY AND TEMPERATURE")
print(f"g at 10 T, Landau level 0 = {g_n0:+.4f}")
print(f"energy of level 0 above Eg = {e_n0 * 1e3:.2f} meV")
print(f"g at 10 T, Landau level 1 = {g_n1:+.4f}")
print(f"energy of level 1 above Eg = {e_n1 * 1e3:.2f} meV")
print(f"mean thermal energy 3kT/2 at 300 K = {thermal * 1e3:.1f} meV")
print(f"rough gap at 300 K = {GAP_300:.2f} eV")
print(f"g with only the gap changed to that = {g_300:+.3f}")
print("no test failed")
```

It prints:

```
INPUT, rough typical GaAs values
gap Eg = 1.52 eV
spin-orbit splitting D = 0.34 eV
Kane energy EP = 29.0 eV
Kane parameter P = 1.0511 eV nm
free-electron g0 = 2.00232 (dimensionless)
Bohr magneton = 57.884 ueV/T
MOMENT OF THE SPIN-UP STATE ALONG z
heavy-hole channel Jz=+3/2 = +9.5395 muB
light-hole channel Jz=-1/2 = -3.1798 muB
split-off channel Jz=-1/2 = -5.1971 muB
orbital moment, sum of channels = +1.1625 muB
orbital moment, projector derivatives = +1.1625 muB
spin moment = -1.0012 muB
total moment = +0.1614 muB
G-FACTOR (dimensionless)
orbital part of g = -2.3250
g, Roth formula = -0.3227
g, full model in weak field = -0.3227
Zeeman splitting size at 1 T = 18.68 ueV
EP at which g = 0 = 24.97 eV
D at which g = 0 = 0.284 eV
slope dg/dEP = -0.0802 per eV
MASS
m*/m0, eight-band formula = 0.0529
m*/m0, band curvature = 0.0529
m*/m0, rough measured input = 0.067
g if that mass is put in the mass form = +0.195
NEGLECTED: UPPER p-LIKE CONDUCTION BANDS, rough inputs
lower upper level above valence top = 4.5 eV
their spin-orbit splitting = 0.17 eV
their Kane energy = 6.0 eV
size of spin-orbit coupling to valence = 0.05 eV
g with upper bands, no such coupling = -0.395
g with coupling of positive sign = -0.229
g with coupling of negative sign = -0.563
m*/m0 with upper bands, no coupling = 0.0589
NEGLECTED: NONPARABOLICITY AND TEMPERATURE
g at 10 T, Landau level 0 = -0.2830
energy of level 0 above Eg = 10.89 meV
g at 10 T, Landau level 1 = -0.2083
energy of level 1 above Eg = 32.27 meV
mean thermal energy 3kT/2 at 300 K = 38.8 meV
rough gap at 300 K = 1.42 eV
g with only the gap changed to that = -0.628
no test failed
```
